\section*{Boron in 4H-SiC: when the D centre controls hole freeze-out}

\section*{The argument under comment}

The argument concerns a boron-doped 4H-SiC layer with total boron density $N_B=10^{17}\ \mathrm{cm^{-3}}$ and compensating donors $N_D=10^{16}\ \mathrm{cm^{-3}}$. It makes three claims.
\begin{enumerate}
\item Boron is a shallow acceptor $0.30$ eV above the valence edge, so the hole density $p(T)$ follows from one level occupied by all the boron.
\item If some boron forms D centres, with a level near $0.60$ eV, these are too deep to affect freeze-out.
\item If they did act, it would be by trapping holes released by the shallow acceptors.
\end{enumerate}
The claims can be judged by solving the equilibrium problem with both levels present. I take $N_s$ shallow acceptors at $E_s$ and $N_d$ D centres at $E_d>E_s$, with $N_s+N_d=N_B$. Energies are measured upward from the valence edge. The D centre is treated as a single acceptor, and all donors are taken as ionised.

\section*{Occupation of the two levels}

For a parabolic valence band with density-of-states mass $m$, a hole at energy $\varepsilon$ below the edge has Boltzmann weight $e^{-(\varepsilon+E_F)/kT}$, provided the hole gas is non-degenerate. Including spin,
\begin{align}
p&=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}e^{-E_F/kT}\int_0^\infty\!\sqrt{\varepsilon}\,e^{-\varepsilon/kT}\,d\varepsilon
=N_v e^{-E_F/kT},\\
N_v&=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},
\end{align}
because the integral equals $\tfrac12\sqrt{\pi}\,(kT)^{3/2}$.

An ionised acceptor holds one more electron than a neutral one. Its statistical weight is $e^{-(E_i-E_F)/kT}$, against $g_i$ for the neutral states. The ionised fraction is therefore
\begin{equation}
f_i=\frac{1}{1+g_i e^{(E_i-E_F)/kT}}=\frac{K_i}{K_i+p},\qquad
K_i=\frac{N_v}{g_i}e^{-E_i/kT},
\end{equation}
where $e^{-E_F/kT}=p/N_v$ was used. Charge neutrality then reads
\begin{equation}
p+N_D=\frac{N_sK_s}{K_s+p}+\frac{N_dK_d}{K_d+p}. \label{neutral}
\end{equation}
The left side rises with $p$ and the right side falls. At $p=0$ the right side is the larger if $N_D<N_s+N_d$, so there is then one positive root.

\section*{Does a D centre trap holes from shallow boron?}

Let D centres be added while $N_s$, $N_D$ and $T$ are held fixed. Differentiating (\ref{neutral}) with respect to $N_d$ gives
\begin{equation}
S\,\frac{dp}{dN_d}=\frac{K_d}{K_d+p},\qquad
S=1+\frac{N_sK_s}{(K_s+p)^2}+\frac{N_dK_d}{(K_d+p)^2}. \label{add}
\end{equation}
Both $S$ and the right side are positive, so $p$ rises. Claim 3 therefore fails in equilibrium, as long as the D centre is an acceptor, neutral when it holds a hole. A donor-like centre at the same level, positive when it holds a hole, would act as extra compensation: $10^{16}\ \mathrm{cm^{-3}}$ of them added to $N_s=5\times10^{16}\ \mathrm{cm^{-3}}$ would multiply $p$ at 300 K by 0.38 for the parameters used below. A neutral D centre does hold a hole, but it brought that hole with it when it was added as a neutral acceptor.

Converting shallow boron into D centres at fixed $N_B$ is a different operation. Now $dN_s=-dN_d$, and the right side of (\ref{add}) becomes
\begin{equation}
\frac{K_d}{K_d+p}-\frac{K_s}{K_s+p}
=\frac{K_d(K_s+p)-K_s(K_d+p)}{(K_d+p)(K_s+p)}
=-\frac{p\,(K_s-K_d)}{(K_d+p)(K_s+p)}.
\end{equation}
This is negative when $K_d<K_s$, which holds for equal degeneracies because $E_d>E_s$. The loss of holes comes from the missing shallow acceptors.

\section*{Which level sets the activation energy?}

Donor electrons go first to the lowest empty acceptor states, which are the shallow ones. The low-temperature result therefore depends on whether these suffice to take all the donor electrons.

If $N_s>N_D$, some shallow acceptors stay neutral and $p$ is of order $K_s$. Then $K_d/p\to0$, so the D term vanishes, and $p\ll N_D$. Equation (\ref{neutral}) becomes $N_D(K_s+p)=N_sK_s$, or
\begin{equation}
p=K_s\frac{N_s-N_D}{N_D}. \label{shallow}
\end{equation}

If $N_s<N_D<N_s+N_d$, every shallow acceptor is ionised and the remaining $N_D-N_s$ electrons sit on D centres. With $p\ll K_s$ and $p\ll N_D-N_s$, $(N_D-N_s)(K_d+p)=N_dK_d$, so
\begin{equation}
p=K_d\frac{N_s+N_d-N_D}{N_D-N_s}. \label{deep}
\end{equation}

Near the boundary, put $\delta=N_s-N_D$ and use $K_d\ll p\ll K_s\ll N_s$. The shallow term is $N_s-N_sp/K_s$ to first order in $p/K_s$, and the D term is $N_dK_d/p$. The free-hole term $p$ is small beside $N_sp/K_s$. Hence
\begin{align}
\frac{N_sp}{K_s}-\delta&=\frac{N_dK_d}{p},\qquad
p^2-\frac{K_s\delta}{N_s}\,p-\frac{K_sK_dN_d}{N_s}=0,\\
p&=\frac{K_s}{2N_s}\left[\delta+\sqrt{\delta^2+\frac{4N_sN_dK_d}{K_s}}\,\right]. \label{cross}
\end{align}
At $\delta=0$ this is $p=\sqrt{K_sK_dN_d/N_s}$.

Each $K_i$ varies as $T^{3/2}e^{-E_i/kT}$, so the activation energy is best defined as
\begin{equation}
E_a=-\frac{d\ln(p/T^{3/2})}{d(1/kT)}.
\end{equation}
At low temperature it is $E_s$ for $N_s>N_D$, $E_d$ for $N_s<N_D$, and $(E_s+E_d)/2$ at equality. Claim 2 is thus conditional: the D centre takes over freeze-out when the donors outnumber the shallow acceptors, not merely because it is present.

\section*{Numbers for the layer}

Take $E_s=0.30$ eV, $E_d=0.60$ eV, $g_s=g_d=4$ and $m=m_0$. At 300 K, $kT=0.02585$ eV and $N_v=2.51\times10^{19}\ \mathrm{cm^{-3}}$, which give
\[
K_s=5.72\times10^{13}\ \mathrm{cm^{-3}},\qquad K_d=5.22\times10^{8}\ \mathrm{cm^{-3}}.
\]

With all boron shallow, (\ref{neutral}) reduces to $(p+N_D)(K_s+p)=N_BK_s$, whose positive root is
\begin{equation}
p=\tfrac12\left[-(N_D+K_s)+\sqrt{(N_D+K_s)^2+4K_s(N_B-N_D)}\,\right]
=4.9\times10^{14}\ \mathrm{cm^{-3}}.
\end{equation}
This is the value implied by claim 1. For the other compositions the limiting formulas give, at 300 K,
\begin{align*}
N_d=5\times10^{16}:&\quad p\approx 4K_s=2.3\times10^{14}\ \mathrm{cm^{-3}},\\
N_d=9\times10^{16}:&\quad p\approx 3\sqrt{K_sK_d}=5.2\times10^{11}\ \mathrm{cm^{-3}},\\
N_d=9.5\times10^{16}:&\quad p\approx 18K_d=9.4\times10^{9}\ \mathrm{cm^{-3}}.
\end{align*}
Solving (\ref{neutral}) numerically by a bracketed root search gives the following hole densities in $\mathrm{cm^{-3}}$.
\begin{center}
\begin{tabular}{cccc}
$N_d$ & 300 K & 500 K & 700 K\\
$0$ & $4.9\times10^{14}$ & $2.4\times10^{16}$ & $6.2\times10^{16}$\\
$5\times10^{16}$ & $2.2\times10^{14}$ & $1.4\times10^{16}$ & $3.3\times10^{16}$\\
$9\times10^{16}$ & $5.2\times10^{11}$ & $7.9\times10^{14}$ & $9.0\times10^{15}$\\
$9.5\times10^{16}$ & $9.4\times10^{9}$ & $2.1\times10^{14}$ & $7.2\times10^{15}$
\end{tabular}
\end{center}

With half the boron in D centres, claim 1 overestimates $p$ at 300 K by a factor 2.2. Equation (\ref{shallow}) gives the reason: the net shallow density has fallen from $9\times10^{16}$ to $4\times10^{16}\ \mathrm{cm^{-3}}$, a ratio of 2.25. The D centres themselves are almost inert. Their ionised fraction is $K_d/(K_d+p)=2.3\times10^{-6}$, and adding them to the $5\times10^{16}\ \mathrm{cm^{-3}}$ of shallow boron raises $p$ by a relative $1.4\times10^{-5}$. At 700 K the gain is 4\%. A one-level formula is therefore adequate for this composition up to about 700 K, provided that it uses $N_s$ instead of $N_B$. Above that it fails: the gain is 13\% at 800 K and 49\% at 1000 K.

At $N_d=9.5\times10^{16}\ \mathrm{cm^{-3}}$ the overestimate at 300 K is a factor $5\times10^4$. On heating, the D centres become the main source of charge. At 700 K, 13\% of them are ionised, which supplies $1.2\times10^{16}$ negative charges per $\mathrm{cm^3}$, while the shallow acceptors can supply at most $5\times10^{15}\ \mathrm{cm^{-3}}$.

The local activation energies at 300 K, from numerical differentiation of the root, are 0.283, 0.291, 0.450 and 0.600 eV in the order of the table. The value 0.450 eV belongs to no level in the model. It is the mean of two levels at a balanced composition, and it requires fine balance: the two terms under the root in (\ref{cross}) are equal when
\begin{equation}
|\delta|=2\sqrt{N_sN_dK_d/K_s}=1.8\times10^{14}\ \mathrm{cm^{-3}},
\end{equation}
or 1.8\% of $N_D$ at 300 K.

The first two energies lie below 0.30 eV for another reason. With the D term negligible, neutrality can be written $K_s=p(p+N_D)/(N_s-N_D-p)$. Taking logarithms and differentiating,
\begin{equation}
\frac{d\ln K_s}{d\ln p}=1+\frac{p}{p+N_D}+\frac{p}{N_s-N_D-p}\equiv R,\qquad
E_a=\frac{E_s+\frac32kT}{R}-\frac32kT,
\end{equation}
since $-d\ln K_s/d(1/kT)=E_s+\frac32kT$. For $N_d=0$ at 300 K, $R=1.052$ and $E_a=0.283$ eV. For $N_D\ll p\ll N_s$, $R\to2$ and $E_a\to\frac12E_s-\frac34kT$. A slope must therefore be read together with the compensation before it is assigned to a level.

\section*{How far the numbers can be trusted}

The level energies, mass and doping are rough values in the range of boron-doped 4H-SiC. The share of boron in D centres depends on how the layer was made, and the shares of 90\% and 95\% were chosen to lie at and beyond the threshold, not as typical values. For fixed $N_B$ the threshold share is $1-N_D/N_B$, here 90\%; heavier compensation lowers it.

Away from the threshold, the hole densities at 300 K are uncertain by at least a factor of two to three. For $N_d=5\times10^{16}\ \mathrm{cm^{-3}}$ at 300 K, changing one input at a time multiplies $p$ by 1.9 for $g_s=2$, by 2.7 for $m=2m_0$, and by 0.32 for a shallow level 0.03 eV deeper. At 700 K, where much of the shallow boron is ionised, the same changes alter $p$ by about 20\% or less. The Coulomb energy $e^2N_B^{1/3}/(4\pi\epsilon_0\epsilon_r)$, with $\epsilon_r=10$, is 6.7 meV. This is the interaction energy of two unit charges at the mean boron spacing; it overstates that between ionised centres, because most of the boron is neutral at 300 K. Lowering $E_s$ by this amount multiplies $p$ by 1.3. None of these quantities enters the threshold condition $N_s=N_D$. The densities $N_s$ and $N_D$ do, and near the threshold $p$ is very sensitive to them: for $N_d=9\times10^{16}\ \mathrm{cm^{-3}}$ at 300 K, 10\% fewer donors multiplies $p$ by 12, and 10\% more multiplies it by 0.09. The tabulated 300 K value for that composition therefore illustrates exact balance and does not predict the hole density of a real layer. The sensitivity fades on heating: at 700 K the same changes in $N_D$ alter $p$ by less than 6\%.

The results so far also assume equilibrium, which fails when conditions change faster than the centres can emit their holes. Let holes be captured by ionised acceptors at the rate $\sigma v p$ per centre. In equilibrium capture balances emission, $\sigma v p f_i=e_i(1-f_i)$, and since $f_i/(1-f_i)=K_i/p$, the emission rate is $e_i=\sigma vK_i$. With a rough cross-section $\sigma=10^{-14}\ \mathrm{cm^2}$ for both levels and the mean thermal speed $v=\sqrt{8kT/\pi m}=1.08\times10^7$ cm/s, the emission times at 300 K are $0.16\ \mu$s for shallow boron and 18 ms for the D centre.

Suppose that a region with $N_d=5\times10^{16}\ \mathrm{cm^{-3}}$ is suddenly depleted, and neglect recapture and field-enhanced emission. Well after the first of these times and well before the second, the shallow acceptors are ionised while nearly all the D centres are still neutral, so the net negative charge density is close to $N_s-N_D=4\times10^{16}\ \mathrm{cm^{-3}}$, in units of $e$. Much later it is $N_s+N_d-N_D=9\times10^{16}\ \mathrm{cm^{-3}}$. D centres that hardly affect the equilibrium hole density at 300 K can thus more than double the space-charge density in a slow measurement. At fixed band bending the depleted layer then narrows, so the total depletion charge grows by less: a factor of about 1.4 at 1 V, approaching $\sqrt{9/4}=1.5$ at large reverse bias.

\section*{Changes needed in the argument}

Claim 1 needs $N_s$ in place of $N_B$, together with evidence that $N_s>N_D$. The total boron concentration cannot supply that evidence, because it does not distinguish the two forms. Even then, the D centres can matter on heating. The one-level formula is safe at temperatures where the density of ionised D centres is small beside both $N_D$ and $N_s-N_D$. For $N_s=1.5\times10^{16}\ \mathrm{cm^{-3}}$ and the same $N_B$ and $N_D$, it is accurate at 300 K but gives only 40\% of the hole density at 700 K. Claim 2 should carry the same conditions. Claim 3 should be withdrawn for equilibrium if the D centre is an acceptor, as assumed throughout, and would need evidence of a donor-like charge state to stand; a statement about transients would need the capture and emission rates and the initial charge state of the D centres.

Numerical values quoted here were computed with a short program.
